\section*{Orbital tail parameters from singlet--triplet splittings}

At large separation $R$, the splitting $\Delta=E_T-E_S$ between the lowest triplet and singlet of two atoms with one valence electron each is fixed by the tail of the atomic orbital. This page derives that relation, the Smirnov--Chibisov formula, inverts it for a model dimer of the Cs$_2$ kind, and follows the data errors into the inferred parameters.

\subsection*{Model and data}

We use atomic units: lengths in bohr ($a_0$), energies in hartree ($E_h$). The nuclei are fixed and the Hamiltonian is spin independent. Each atom consists of an inert core, with potential $-1/r$ outside it, and one $s$ electron of energy $-\alpha^2/2$. The normalised orbital has the tail
\begin{equation}
\varphi(r)\simeq\frac{A}{\sqrt{4\pi}}\,r^{1/\alpha-1}e^{-\alpha r}.
\label{eq:tail}
\end{equation}

Your problem is to find $\alpha$ and $A$ from the $N=5$ splittings below. They are made for this exercise and rounded to three figures, so the results describe the model and are not data on caesium.

\begin{center}
\begin{tabular}{lccccc}
\hline
$R_i/a_0$ & 20 & 24 & 28 & 32 & 36 \\
$\Delta_i/(10^{-9}E_h)$ & 18600 & 669 & 22.7 & 0.666 & 0.0167 \\
\hline
\end{tabular}
\end{center}

We take the distances as free of error. Each $\ln\Delta_i$ has an independent error of zero mean and standard deviation $\sigma=0.03$.

\subsection*{The forward formula}

We work to leading order as $R\to\infty$ at fixed $\alpha$. Put cores $a$ and $b$ at $z=-R/2$ and $z=R/2$, and let $\rho_1,\rho_2$ be the transverse position vectors of the electrons. From the real, normalised spatial states form $\Phi_{1,2}=(\Psi_S\pm\Psi_T)/\sqrt2$, with signs such that $\Phi_1$ has electron 1 on $a$ and electron 2 on $b$. Swapping the electrons turns $\Phi_1$ into $\Phi_2$.

Multiply the Schr\"odinger equation of each state by the other state, subtract, and integrate over $z_1<z_2$. With $\Phi_1$ localised in this region, $\Psi_S\Psi_T$ integrates to $1/2$. Green's theorem leaves an integral over the boundary $z_1=z_2=z$:
\begin{equation}
\Delta=\int(\Phi_1\,\partial\Phi_2-\Phi_2\,\partial\Phi_1)\,dz\,d^2\rho_1\,d^2\rho_2
\simeq4\alpha\int\Phi_1\Phi_2\,dz\,d^2\rho_1\,d^2\rho_2 .
\label{eq:surface}
\end{equation}
Here $\partial=\partial/\partial z_1-\partial/\partial z_2$. At leading order it acts on the exponentials of the tails, giving $\partial\Phi_1=-2\alpha\Phi_1$ and $\partial\Phi_2=2\alpha\Phi_2$ between the cores.

Define $x_1=R/2+z_1$, $x_2=R/2-z_2$ and $y=2z/R$, so that $x_{1,2}=R(1\pm y)/2$ on the boundary. The exponential factor of $\varphi_a\varphi_b$ is largest on the segment between the cores, $|y|<1$. Expansion about this segment gives, for either electron,
\begin{equation}
\varphi_a\varphi_b\simeq\frac{A^2}{4\pi}(x_1x_2)^{1/\alpha-1}e^{-\alpha R-c\rho^2},
\qquad c=\frac{2\alpha}{R(1-y^2)} .
\label{eq:gauss}
\end{equation}
Transverse distances are therefore of order $\sqrt R$.

Write $\Phi_1=\varphi_a(1)\varphi_b(2)\chi$, where $\chi$ varies slowly. We set the energy to $-\alpha^2$, keep the first axial derivatives of $\chi$, and drop transverse distances except $\rho_{12}=|\rho_1-\rho_2|$ in the electron repulsion. Then
\begin{equation}
\alpha\Bigl(\frac{\partial\chi}{\partial x_1}+\frac{\partial\chi}{\partial x_2}\Bigr)+W\chi=0,
\end{equation}
\begin{equation}
W=-\frac1{R-x_1}-\frac1{R-x_2}+\frac1R+\frac1{\sqrt{(R-x_1-x_2)^2+\rho_{12}^2}} .
\end{equation}
An electron at its own core screens that core, so we impose $\chi=1$ at $x_1=0$ and at $x_2=0$. For a boundary point with $y\ge0$, integration along the characteristic gives $\ln\chi=-\alpha^{-1}\int_0^{x_2}W(x_1-s,x_2-s)\,ds$. The four terms of $W$ integrate to $-\ln2$, $-\ln[2/(1+y)]$, $(1-y)/2$ and, for $\rho_{12}\ll x_2$, $\frac12\ln[2R(1-y)/\rho_{12}]$. Hence
\begin{equation}
\chi=\Bigl(\frac4{1+y}\Bigr)^{1/\alpha}e^{(y-1)/(2\alpha)}
\Bigl(\frac{\rho_{12}}{2R(1-y)}\Bigr)^{1/(2\alpha)} .
\label{eq:chi}
\end{equation}
By symmetry $\Phi_2$ carries the same factor, and $y<0$ contributes as much as $y>0$. In mean and relative coordinates the transverse integral factorises:
\begin{equation}
\int e^{-c(\rho_1^2+\rho_2^2)}\rho_{12}^{1/\alpha}\,d^2\rho_1\,d^2\rho_2
=\frac{\pi^2}{c^2}\Bigl(\frac2c\Bigr)^{1/(2\alpha)}\Gamma\Bigl(1+\frac1{2\alpha}\Bigr).
\label{eq:trans}
\end{equation}
Inserting (\ref{eq:gauss}), (\ref{eq:chi}) and (\ref{eq:trans}) into (\ref{eq:surface}) yields the Smirnov--Chibisov formula
\begin{equation}
\Delta=A^4K(\alpha)\,R^{7/(2\alpha)-1}e^{-2\alpha R},
\label{eq:sc}
\end{equation}
\begin{equation}
K(\alpha)=\frac{\Gamma\bigl(1/(2\alpha)\bigr)}{2^{1+1/\alpha}\,\alpha^{2+1/(2\alpha)}}
\int_0^1e^{(y-1)/\alpha}(1-y)^{3/(2\alpha)}(1+y)^{1/(2\alpha)}\,dy .
\end{equation}

For unequal atoms with exponents $\alpha$ and $\beta$, the four tails supply $R^{2/\alpha+2/\beta-4}e^{-(\alpha+\beta)R-(\alpha-\beta)Ry}$ and the volume element supplies $R^3$. The two factors $\chi$, each proportional to $(\rho_{12}/R)^{1/(\alpha+\beta)}$, supply $R^{-1/(\alpha+\beta)}$. For $|\alpha-\beta|R\ll1$, therefore,
\begin{equation}
\Delta\propto R^{2/\alpha+2/\beta-1/(\alpha+\beta)-1}e^{-(\alpha+\beta)R}.
\end{equation}
Our dimer has equal atoms, and we adopt (\ref{eq:sc}) as the model at all five distances.

\subsection*{Inversion}

The ratio of two splittings eliminates $A$. With $M=\ln(\Delta_1/\Delta_5)$, $L=\ln(R_5/R_1)$ and $d=R_5-R_1$, equation (\ref{eq:sc}) becomes $2d\alpha^2+(L-M)\alpha-7L/2=0$. The product of the roots is negative, so there is one positive root:
\begin{equation}
\alpha=\frac{M-L+\sqrt{(M-L)^2+28dL}}{4d}=0.5366.
\end{equation}
Omitting the power of $R$ would give the smaller value $M/(2d)=0.435$.

To use all the data, define
\begin{equation}
u_i=\ln\Delta_i-\Bigl(\frac7{2\alpha}-1\Bigr)\ln R_i+2\alpha R_i,
\qquad
g_i=\frac{du_i}{d\alpha}=2R_i+\frac{7\ln R_i}{2\alpha^2}.
\end{equation}
Without errors, every $u_i$ equals $\ln(A^4K)$ at the true $\alpha$. We therefore minimise $Q=\sum_i[u_i-\ln(A^4K)]^2/\sigma^2$. With a bar denoting the mean over the data, the conditions for a minimum are
\begin{equation}
\sum_i(g_i-\bar g)(u_i-\bar u)=0,\qquad A=\bigl(e^{\bar u}/K\bigr)^{1/4}.
\end{equation}
The first condition has the root $\alpha=0.5357$ near the two-point value. There $K=0.0707$, and the second gives $A=0.427$. The minimum is $Q=3.4$, for $N-2=3$ degrees of freedom.

\subsection*{How the errors carry through}

Let $\ln\Delta_i$ change by $\epsilon_i$. To first order, the logarithm of (\ref{eq:sc}) changes by $4\,\delta\ln A+(\kappa-g_i)\,\delta\alpha$, where $\kappa=d\ln K/d\alpha$. Fitting this expression to the $\epsilon_i$ gives
\begin{equation}
\delta\alpha=-\frac1G\sum_i(g_i-\bar g)\epsilon_i,
\qquad
\delta\ln A=\frac{\bar\epsilon+(\bar g-\kappa)\,\delta\alpha}4,
\label{eq:response}
\end{equation}
with $G=\sum_i(g_i-\bar g)^2$. Since the $g_i-\bar g$ sum to zero, $\bar\epsilon$ and $\delta\alpha$ are uncorrelated for our independent errors of equal variance. Thus
\begin{equation}
\sigma_\alpha=\frac{\sigma}{\sqrt G},
\qquad
\sigma_{\ln A}=\frac14\sqrt{\frac{\sigma^2}N+(\bar g-\kappa)^2\sigma_\alpha^2}.
\end{equation}
At the fitted point $\bar g=96.4$, $\sqrt G=30.9$ and $\kappa=1.20$, so
\begin{equation}
\alpha=0.5357\pm0.0010,\qquad A=0.427\pm0.010.
\end{equation}
The binding energy $\alpha^2/2$ of the model atom, with error $\alpha\sigma_\alpha$, is $3.904\pm0.014$~eV.

The relative error of $A$ is 2.3\%, whereas it would be 0.34\% if $\alpha$ were known. Most of its variance thus comes from $\alpha$, and the correlation coefficient of the two estimates is $(\bar g-\kappa)\sigma_\alpha/(4\sigma_{\ln A})=0.990$.

Keep this correlation when you predict a splitting. With $g(R)$ defined like $g_i$, equation (\ref{eq:response}) gives $\delta\ln\Delta=\bar\epsilon-[g(R)-\bar g]\,\delta\alpha$, and hence
\begin{equation}
\sigma_{\ln\Delta}^2=\frac{\sigma^2}N+[g(R)-\bar g]^2\sigma_\alpha^2 .
\end{equation}
At $R=26$ the prediction is 127 in the units of the table, with an error of 1.4\%. Treating $A$ and $\alpha$ as independent would give 13\%.

\subsection*{Systematic errors}

A common factor in the data shifts all $u_i$ equally. Entering $\Delta/2$ in place of $\Delta$ therefore leaves $\alpha$ and $Q$ unchanged and divides $A$ by $2^{1/4}$.

A factor that depends on distance can shift both parameters. Suppose the splittings contained a factor $e^{\lambda/R}$ missing from (\ref{eq:sc}), with an assumed $\lambda=3$. Putting $\epsilon_i=\lambda/R_i$ in (\ref{eq:response}) gives $\delta\alpha=0.0017$ and $\delta\ln A=0.068$, each larger than its standard error. On otherwise error-free data, this factor would leave a minimum of
\begin{equation}
Q=\frac1{\sigma^2}\Bigl[\sum_i(\epsilon_i-\bar\epsilon)^2-G\,\delta\alpha^2\Bigr]=0.08,
\end{equation}
far below the value 3 expected from the random errors. An acceptable $Q$ therefore does not exclude such a bias, and the quoted errors are conditional on (\ref{eq:sc}).

The table was made from (\ref{eq:sc}) with the assumed values $\alpha=0.535$ and $A=0.42$, with scatter added before rounding. The fit recovers each within one standard error.